# Radiative lifetime of thermalized quantum-well excitons: linear law and first correction: a program that tests the result

```python
"""
Result under test: thermalized quantum-well excitons have the light-cone fraction
    f = 1 - exp(-E1/kT),   E1 = hbar^2 k0^2 / (2 M),   k0 = n E0/(hbar c),
and the ensemble radiative lifetime
    tau = tau0/(eta g),    g = [2 s D(s) + 1 - D(s)/s]/2,   s = sqrt(E1/kT),
which tends to (tau0/eta) [3 kT/(4 E1) + 9/20] for kT >> E1.
M: exciton mass, n: refractive index, E0: exciton energy, D: Dawson function,
tau0 = 1/Gamma0: population lifetime of a bright exciton at rest,
eta: bright share of the spin states. Material inputs are rough typical values
in the regime of a 10 nm GaAs quantum well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

hbar, c, kB = const.hbar, const.c, const.k
e, m0, eps0 = const.e, const.m_e, const.epsilon_0
meV = 1e-3 * e

# Inputs (SI)
E0 = 1.55 * e
n = 3.6
m_electron, m_hole = 0.07 * m0, 0.18 * m0
M = m_electron + m_hole
m_reduced = m_electron * m_hole / M
strength = 5e12 * 1e4          # oscillator strength per area, one polarization
eta = 0.5
density = 1e10 * 1e4           # electron-hole pairs per area
binding = 9 * meV
phonon_width = 5e-6 * e        # homogeneous full width per kelvin
bright_dark = 0.1 * meV        # bright states above dark states
light_hole_gap = 10 * meV
disorder_width = 0.5 * meV

omega = E0 / hbar
k0 = n * omega / c
E1 = (hbar * k0)**2 / (2 * M)
Gamma0 = e**2 * strength / (2 * eps0 * n * m0 * c)
tau0 = 1 / Gamma0


# Golden-rule rates against exact diagonalization.
# Units here: photon speed = 1, exciton energy = 1, light-cone radius = 1.
def diagonalized_rate(q, polarization, rest_rate=0.004):
    """Decay rate / rest_rate from the survival probability of an exciton
    with in-plane wavevector q coupled to discrete photon modes."""
    dk = 0.0025
    kz = (np.arange(1000) + 0.5) * dk
    photon = np.sqrt(q**2 + kz**2)
    overlap = np.ones_like(kz) if polarization == "T" else (kz / photon)**2
    coupling = np.sqrt(rest_rate * dk / (2 * np.pi) * photon * overlap)
    H = np.diag(np.concatenate(([1.0], photon)))
    H[0, 1:] = coupling
    H[1:, 0] = coupling
    energy, vectors = np.linalg.eigh(H)
    weight = vectors[0]**2
    t1, t2 = 100.0, 400.0
    P1, P2 = [abs(np.sum(weight * np.exp(-1j * energy * t)))**2
              for t in (t1, t2)]
    return np.log(P1 / P2) / (t2 - t1) / rest_rate


q_test = 0.8
v_test = np.sqrt(1 - q_test**2)
rate_rest = diagonalized_rate(0.0, "T")
rate_T = diagonalized_rate(q_test, "T")
rate_L = diagonalized_rate(q_test, "L")
rate_out = diagonalized_rate(1.3, "T")
assert abs(rate_rest - 1) < 0.03          # finite coupling shifts the energy
assert abs(rate_T * v_test - 1) < 0.03
assert abs(rate_L / v_test - 1) < 0.03
assert abs(rate_out) < 0.03

# Sheet rates summed over K against the far field of a classical point dipole
dipole = 1e-28
dipole2_per_area = hbar * e**2 * strength / (2 * m0 * omega)
cone_sum = quad(lambda th: np.sin(th) * 0.5 * (1 + np.cos(th)**2),
                0, np.pi / 2)[0] * k0**2 / (2 * np.pi)
rate_from_sheet = Gamma0 * dipole**2 / dipole2_per_area * cone_sum


def radiated_per_angle(th):
    amplitude = 2 * dipole                 # classical amplitude of the dipole
    field = k0**2 * amplitude * np.sin(th) / (4 * np.pi * eps0 * n**2)
    return 0.5 * n * eps0 * c * field**2 * 2 * np.pi * np.sin(th)


rate_classical = quad(radiated_per_angle, 0, np.pi)[0] / (hbar * omega)
assert abs(rate_from_sheet / rate_classical - 1) < 1e-8


# Light-cone fraction: explicit sum over the allowed wavevectors of a square box
def cone_fraction(T):
    return -np.expm1(-E1 / (kB * T))


radius, x_lattice = 60.3, 4.0
grid = np.arange(-620, 621)
squares = grid[:, None]**2 + grid[None, :]**2
boltzmann = np.exp(-squares / (radius**2 * x_lattice))
fraction_sum = boltzmann[squares < radius**2].sum() / boltzmann.sum()
fraction_formula = cone_fraction(x_lattice * E1 / kB)
assert abs(fraction_sum / fraction_formula - 1) < 5e-3


# Thermal mean rate in units of Gamma0, bright states only; x = kT/E1
def mean_rate_quadrature(x):
    top = quad(lambda th: np.sin(th) * np.exp(-np.sin(th)**2 / x)
               * 0.5 * (1 + np.cos(th)**2), 0, np.pi / 2, epsabs=1e-13)[0]
    bottom = quad(lambda q: q * np.exp(-q * q / x), 0, 12 * np.sqrt(x),
                  epsabs=1e-13)[0]
    return top / bottom


def mean_rate(x):
    s = 1 / np.sqrt(x)
    return 0.5 * (2 * s * dawsn(s) + 1 - dawsn(s) / s)


for x in (0.2, 1.0, 3.0, 20.0):
    assert abs(mean_rate_quadrature(x) / mean_rate(x) - 1) < 1e-7
assert abs(mean_rate_quadrature(0.01) - 1) < 1e-3
series = 0.75 * (10 + 3 / 5 + 23 / 175 / 10)
assert abs(1 / mean_rate_quadrature(10.0) - series) < 2e-4


def relative_slope(x):
    """Local slope of the lifetime against T, over its high-T limit."""
    h = 1e-3 * x
    return (1 / mean_rate_quadrature(x + h)
            - 1 / mean_rate_quadrature(x - h)) / (2 * h) / 0.75


assert abs(relative_slope(2.0) - (1 - 23 / 175 / 4)) < 3e-3


def lifetime(T):
    return tau0 / (eta * mean_rate_quadrature(kB * T / E1))


slope_limit = 3 * kB * tau0 / (4 * eta * E1)
slope_10_30 = (lifetime(30) - lifetime(10)) / 20
assert abs(slope_10_30 / slope_limit - 1) < 0.01


# Finite scattering rate: slowest decay of a rate matrix
nodes, node_weights = np.polynomial.legendre.leggauss(60)
v = 0.5 * (nodes + 1)
dv = 0.5 * node_weights


def slowest_decay(T, scattering):
    """Ensemble decay rate / Gamma0; scattering is also in units of Gamma0."""
    a = E1 / (kB * T)
    p = eta / 2 * a * np.exp(-a * (1 - v**2)) * 2 * v * dv
    prob = np.concatenate((p, p, [1 - 2 * p.sum()]))
    loss = np.concatenate((1 / v, v, [0.0]))
    W = scattering * np.outer(prob, np.ones(prob.size))
    W -= np.diag(scattering + loss)
    return -np.max(np.linalg.eigvals(W).real)


fast = slowest_decay(20, 1e3) / (eta * mean_rate(kB * 20 / E1))
slow = slowest_decay(20, 1e-3) / (1e-3 * eta * cone_fraction(20))
assert abs(fast - 1) < 0.02
assert abs(slow - 1) < 0.02


def depleted_lifetime(T):
    return tau0 / slowest_decay(T, phonon_width * T / hbar / Gamma0)


d10, d20, d30 = [depleted_lifetime(T) for T in (10, 20, 30)]
assert d20 > lifetime(20)
assert abs((d30 - d20) / (d20 - d10) - 1) < 0.15


# Ionization: mass-action law against direct minimization of the free energy
def ionized_fraction(T):
    mass_action = (m_reduced * kB * T / (2 * np.pi * hbar**2)
                   * np.exp(-binding / (kB * T)))
    r = mass_action / density
    return 2 * r / (r + np.sqrt(r * r + 4 * r))


def free_energy(x, T):
    thermal = kB * T / (2 * np.pi * hbar**2)
    pairs = ((x * density, 2 * m_electron * thermal, 0.0),
             (x * density, 2 * m_hole * thermal, 0.0),
             ((1 - x) * density, 4 * M * thermal, binding / (kB * T)))
    return sum(N * (np.log(N / states) - 1 - bound)
               for N, states, bound in pairs) / density


best = minimize_scalar(free_energy, bounds=(1e-6, 0.99), args=(20,),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x / ionized_fraction(20) - 1) < 1e-3
T_ion = brentq(lambda T: ionized_fraction(T) - 0.1, 5, 60)

# Other neglected effects at the reference temperature
T = 20.0
kT = kB * T
edge = brentq(lambda K: K - n * (E0 + (hbar * K)**2 / (2 * M)) / (hbar * c),
              0.9 * k0, 1.1 * k0)
edge_shift = edge / k0 - 1
assert abs(edge_shift) < 1e-3
states = 4 * M * kT / (2 * np.pi * hbar**2)
z = -np.expm1(-density / states)
bose_fraction = (np.log1p(-z * np.exp(-E1 / kT)) - np.log1p(-z)) \
    / (-np.log1p(-z))
bose_change = bose_fraction / cone_fraction(T) - 1
eta_split = 1 / (1 + np.exp(bright_dark / kT))
v_edge = (2 * Gamma0 / omega)**(1 / 3)
edge_share = 2 * v_edge / (2 + 2 / 3)

print("INPUTS (rough typical values)")
print(f"exciton energy {E0/e:.2f} eV, refractive index {n:.1f}")
print(f"electron, hole, exciton mass {m_electron/m0:.2f}, "
      f"{m_hole/m0:.2f}, {M/m0:.2f} m0")
print(f"oscillator strength per area {strength/1e4:.1e} cm^-2")
print(f"bright share of spin states {eta:.2f}")
print(f"pair density {density/1e4:.1e} cm^-2, binding {binding/meV:.1f} meV")
print("LIGHT CONE AND REST LIFETIME")
print(f"light-cone radius k0 {k0*1e-9:.5f} nm^-1")
print(f"light-cone kinetic energy E1 {E1/meV:.4f} meV = {E1/kB:.3f} K")
print(f"rest decay rate Gamma0 {Gamma0*1e-12:.4f} ps^-1")
print(f"rest linewidth hbar*Gamma0 {hbar*Gamma0/meV:.4f} meV")
print(f"rest lifetime tau0 {tau0*1e12:.2f} ps")
print("TESTS: rates / rest rate, diagonalized and golden rule")
print(f"K=0: {rate_rest:.4f}, 1; K=1.3 k0: {rate_out:.4f}, 0")
print(f"K=0.8 k0, T: {rate_T:.4f}, {1/v_test:.4f}; "
      f"L: {rate_L:.4f}, {v_test:.4f}")
print(f"point dipole rate, sheet sum / classical {rate_from_sheet/rate_classical:.6f}")
print(f"cone fraction at kT=4 E1: sum {fraction_sum:.5f}, "
      f"formula {fraction_formula:.5f}")
print(f"rate matrix / mean rate, fast scattering {fast:.4f}")
print(f"rate matrix / supply rate, slow scattering {slow:.4f}")
print("kT/E1 | bright lifetime/tau0 | linear term | slope/limit")
for x in (0.2, 0.5, 1.0, 2.0, 5.0, 10.0):
    print(f"{x:4.1f} | {1/mean_rate_quadrature(x):.4f} | {0.75*x:.4f} | "
          f"{relative_slope(x):.4f}")
print("T (K) | cone fraction | E1/kT | tau (ps) | linear term (ps)"
      " | depleted tau (ps) | ionized")
for temp in (2, 5, 10, 15, 20, 30):
    print(f"{temp:2d} | {cone_fraction(temp):.4f} | {E1/(kB*temp):.4f} | "
          f"{lifetime(temp)*1e12:.1f} | {slope_limit*temp*1e12:.1f} | "
          f"{depleted_lifetime(temp)*1e12:.1f} | {ionized_fraction(temp):.4f}")
print(f"slope: limit {slope_limit*1e12:.3f}, 10-30 K {slope_10_30*1e12:.3f} ps/K")
print(f"depleted slope: 10-20 K {(d20-d10)*1e11:.3f}, "
      f"20-30 K {(d30-d20)*1e11:.3f} ps/K")
print(f"NEGLECTED EFFECTS at {T:.0f} K, kT = {kT/meV:.4f} meV")
print(f"emitting share (bright and in cone) {eta*cone_fraction(T):.4f}")
print(f"phonon width {phonon_width/e*1e6:.1f} ueV/K, "
      f"here {phonon_width*T/meV:.3f} meV")
print(f"depleted / simple lifetime {d20/lifetime(20):.3f}")
print(f"temperature of 10 percent ionization {T_ion:.1f} K")
print(f"Bose change of cone fraction {100*bose_change:.2f} percent")
print(f"bright share with {bright_dark/meV:.1f} meV splitting {eta_split:.4f}")
print(f"light-hole Boltzmann factor, gap {light_hole_gap/meV:.0f} meV: "
      f"{np.exp(-light_hole_gap/kT):.4f}")
print(f"linear term for M = 0.20, 0.30 m0: {slope_limit*T*0.20*m0/M*1e12:.1f}, "
      f"{slope_limit*T*0.30*m0/M*1e12:.1f} ps")
print(f"disorder width {disorder_width/meV:.1f} meV equals kT at "
      f"{disorder_width/kB:.1f} K")
print(f"surface reflection amplitude to air {(n-1)/(n+1):.3f}")
print(f"share of cone area that can reach air {1/n**2:.4f}")
print(f"relative shift of cone edge by kinetic energy {edge_shift:.2e}")
print(f"share of rate where golden rule fails at edge {edge_share:.4f}")
print("verified")
```

It prints:

```
INPUTS (rough typical values)
exciton energy 1.55 eV, refractive index 3.6
electron, hole, exciton mass 0.07, 0.18, 0.25 m0
oscillator strength per area 5.0e+12 cm^-2
bright share of spin states 0.50
pair density 1.0e+10 cm^-2, binding 9.0 meV
LIGHT CONE AND REST LIFETIME
light-cone radius k0 0.02828 nm^-1
light-cone kinetic energy E1 0.1219 meV = 1.414 K
rest decay rate Gamma0 0.0737 ps^-1
rest linewidth hbar*Gamma0 0.0485 meV
rest lifetime tau0 13.56 ps
TESTS: rates / rest rate, diagonalized and golden rule
K=0: 0.9989, 1; K=1.3 k0: 0.0029, 0
K=0.8 k0, T: 1.6787, 1.6667; L: 0.5965, 0.6000
point dipole rate, sheet sum / classical 1.000000
cone fraction at kT=4 E1: sum 0.22137, formula 0.22120
rate matrix / mean rate, fast scattering 0.9948
rate matrix / supply rate, slow scattering 0.9987
kT/E1 | bright lifetime/tau0 | linear term | slope/limit
 0.2 | 0.9797 | 0.1500 | -0.2251
 0.5 | 1.0204 | 0.3750 | 0.5276
 1.0 | 1.3003 | 0.7500 | 0.8669
 2.0 | 2.0000 | 1.5000 | 0.9664
 5.0 | 4.2199 | 3.7500 | 0.9947
10.0 | 7.9599 | 7.5000 | 0.9987
T (K) | cone fraction | E1/kT | tau (ps) | linear term (ps) | depleted tau (ps) | ionized
 2 | 0.5069 | 0.7071 | 42.9 | 28.8 | 306.9 | 0.0000
 5 | 0.2464 | 0.2828 | 84.9 | 71.9 | 321.1 | 0.0000
10 | 0.1319 | 0.1414 | 156.5 | 143.9 | 398.6 | 0.0051
15 | 0.0900 | 0.0943 | 228.3 | 215.8 | 480.6 | 0.0352
20 | 0.0683 | 0.0707 | 300.1 | 287.8 | 562.0 | 0.0942
30 | 0.0460 | 0.0471 | 444.0 | 431.6 | 722.4 | 0.2505
slope: limit 14.388, 10-30 K 14.375 ps/K
depleted slope: 10-20 K 16.338, 20-30 K 16.035 ps/K
NEGLECTED EFFECTS at 20 K, kT = 1.7235 meV
emitting share (bright and in cone) 0.0341
phonon width 5.0 ueV/K, here 0.100 meV
depleted / simple lifetime 1.872
temperature of 10 percent ionization 20.4 K
Bose change of cone fraction 1.30 percent
bright share with 0.1 meV splitting 0.4855
light-hole Boltzmann factor, gap 10 meV: 0.0030
linear term for M = 0.20, 0.30 m0: 230.2, 345.3 ps
disorder width 0.5 meV equals kT at 5.8 K
surface reflection amplitude to air 0.565
share of cone area that can reach air 0.0772
relative shift of cone edge by kinetic energy 7.86e-05
share of rate where golden rule fails at edge 0.0298
verified
```
